# Titanium needed to dissolve the oxygen of a thin silica layer

## Problem

A gate stack on silicon contains an unwanted silica interlayer of thickness $t_{\rm ox}=0.5$ nm. A titanium film in the stack is to remove it: on heating, oxygen leaves the silica, enters the titanium and stays there in solution, while the silicon of the interlayer joins the substrate.

(a) How thick must the titanium film be as deposited, if it starts free of oxygen and ends with a mean ratio of $x=0.5$ oxygen atoms per titanium atom?

(b) How does the answer change if the film already contains oxygen, if the densities differ from their bulk values, or if the released silicon reacts with titanium?

(c) The count in (a) presumes that all the oxygen moves. Which thermodynamic condition must the metal satisfy for this to happen? Apply it to two model solvents with the same number of metal atoms per volume as titanium.

Use rounded bulk densities of 2.2 g/cm³ for silica, 4.5 g/cm³ for titanium and 2.3 g/cm³ for silicon. The layers are uniform and cover equal areas. The titanium receives oxygen from the silica alone and loses none. In particular, a high-k oxide between the two layers may pass oxygen on, but its own oxygen content is the same before and after. Lengths are in nanometres, which suit film thicknesses better than atomic units.

## First estimate by scaling

For a first estimate, suppose that silica and titanium hold the same number $n$ of atoms per volume, counting atoms of every kind. Two of the three atoms in each SiO₂ unit are oxygen, so the silica holds $\tfrac23 n t_{\rm ox}$ oxygen atoms per area. A titanium film of thickness $t$ holds $nt$ metal atoms per area and accepts $x$ oxygen atoms for each. Equating supply and capacity gives

$$\tfrac23\,n\,t_{\rm ox}=x\,n\,t
\quad\Longrightarrow\quad
t\approx\frac{2}{3x}\,t_{\rm ox}.$$

The common density cancels. For the given values,

$$t\approx\frac{2}{3\times0.5}\times0.5\ \text{nm}=0.67\ \text{nm}.$$

The film must therefore be somewhat thicker than the silica. The estimate shows the scaling: the thickness is proportional to $t_{\rm ox}$ and inversely proportional to $x$. Its prefactor rests on the assumed equality of the atomic densities, which the full solution removes.

## Full solution

### (a) The oxygen balance

A substance of mass density $\rho$ and molar mass $M$ contains $\rho/M$ moles per volume, hence

$$n=\frac{\rho N_{\rm A}}{M}$$

units per volume, where $N_{\rm A}$ is the Avogadro constant. For silica the unit is one SiO₂ group, with $M=60.08$ g/mol; for titanium it is one atom, with $M=47.87$ g/mol. Since 1 cm³ is $10^{21}$ nm³,

$$n_{\rm SiO_2}=\frac{2.2\times6.022\times10^{23}}{60.08}\times10^{-21}\ \text{nm}^{-3}=22.05\ \text{nm}^{-3},$$

$$n_{\rm Ti}=\frac{4.5\times6.022\times10^{23}}{47.87}\times10^{-21}\ \text{nm}^{-3}=56.61\ \text{nm}^{-3}.$$

These digits are kept for the arithmetic; the densities behind them have two figures.

Each SiO₂ group carries two oxygen atoms, so the oxygen supply per area is

$$N_{\rm O}=2\,n_{\rm SiO_2}t_{\rm ox}=2\times22.05\times0.5\ \text{nm}^{-2}=22.05\ \text{nm}^{-2}.$$

The equality of this number with $n_{\rm SiO_2}$ is an accident of the thickness: the factor 2 cancels the 0.5.

To allow for part (b), let the film start with $x_0$ oxygen atoms per titanium atom. If $t_{\rm Ti}$ is the thickness that its titanium would have as pure metal, the film contains $n_{\rm Ti}t_{\rm Ti}$ titanium atoms per area. This number does not change during the reaction. The initial oxygen plus the supply equals the final oxygen:

$$x_0\,n_{\rm Ti}t_{\rm Ti}+N_{\rm O}=x\,n_{\rm Ti}t_{\rm Ti}.$$

Moving the first term to the right and dividing by $n_{\rm Ti}(x-x_0)$, which is positive because the film gains oxygen, gives

$$t_{\rm Ti}=\frac{N_{\rm O}}{n_{\rm Ti}(x-x_0)}=\frac{2\,n_{\rm SiO_2}}{n_{\rm Ti}}\,\frac{t_{\rm ox}}{x-x_0}.$$

For a film free of oxygen, $x_0=0$, and

$$t_{\rm Ti}=\frac{22.05}{56.61\times0.5}\ \text{nm}=0.779\ \text{nm}\approx0.8\ \text{nm},$$

or about 8 Å. This is the thickness of the metal before the reaction. Oxygen can expand the film, so a thickness measured afterwards should not be inserted here.

A balance of masses provides a check. The oxygen mass per area is $\rho_{\rm SiO_2}t_{\rm ox}\,(2M_{\rm O}/M_{\rm SiO_2})$ and the titanium mass per area is $\rho_{\rm Ti}t_{\rm Ti}$. In the final solution their ratio must be $xM_{\rm O}/M_{\rm Ti}$. Setting the two expressions for the ratio equal, cancelling $M_{\rm O}$ and solving for the thickness gives

$$t_{\rm Ti}=\frac{2\rho_{\rm SiO_2}M_{\rm Ti}}{x\,\rho_{\rm Ti}M_{\rm SiO_2}}\,t_{\rm ox}
=\frac{2\times2.2\times47.87}{0.5\times4.5\times60.08}\times0.5\ \text{nm}=0.779\ \text{nm}.$$

The Avogadro constant has dropped out, as it must when a ratio of masses fixes a ratio of thicknesses.

### What the ratio 0.5 means

The ratio $x$ compares oxygen with titanium, not with all atoms. The atomic fraction of oxygen is

$$\frac{x}{1+x}=\frac{0.5}{1.5}=\frac13.$$

If 0.5 were instead the atomic fraction, the ratio would be 1 and the film would need 0.389 nm, half the thickness found above.

The ratio also has a structural meaning. Titanium is taken here in its hexagonal close-packed form, with oxygen in the octahedral holes between the metal atoms. Two neighbouring close-packed layers occupy two of the three possible sets of lateral positions. The octahedral holes lie midway between the layers, at the third set, which has as many positions as a layer has atoms. In a bulk crystal there is one gap per layer, and hence one octahedral hole per metal atom. A ratio of 0.5 fills half of these holes, and filling all of them would give $x=1$.

For a very thin film this bulk count is only a rough guide. If the close-packed layers lie parallel to the film, $L$ layers enclose $L-1$ gaps, which gives $(L-1)/L$ octahedral holes per metal atom, apart from any sites at the two faces. The film found in (a) has only about three layers. The 0.389 nm obtained for $x=1$ corresponds to fewer than two, so it should not be read as an attainable minimum.

For a film that starts free of oxygen, a lower final ratio needs a thicker film, in proportion to $1/x$. A final ratio of 0.4 requires 0.974 nm, and 0.3 requires 1.298 nm.

### (b) Initial oxygen, densities and silicon

Oxygen already in the film uses up capacity. With $x_0=0.1$ and $x=0.5$, the difference $x-x_0$ is 0.4, and the required thickness, counted as pure titanium, rises to 0.974 nm. This equals the result for a clean film ending at 0.4, because the difference alone enters. As $x_0$ approaches $x$, the thickness diverges: a film already at its final ratio cannot take up anything.

Oxygen from another source, such as residual gas or a net loss from the high-k oxide, adds to $N_{\rm O}$. If the film itself starts free of oxygen, each additional oxygen atom per nm² requires

$$\frac{1}{x\,n_{\rm Ti}}=\frac{1}{0.5\times56.61}\ \text{nm}=0.035\ \text{nm}$$

of titanium.

The densities enter through the ratio $\rho_{\rm SiO_2}/\rho_{\rm Ti}$. Layers a few atoms thick need not have bulk densities. As an illustration, let each density vary by 10 %. A lighter silica and a denser metal give

$$0.779\times\frac{0.9}{1.1}\ \text{nm}=0.637\ \text{nm},$$

while the opposite changes give $0.779\times1.1/0.9$ nm $=0.952$ nm. The result thus deserves at most one significant figure, 0.8 nm, and density changes of this size can shift even that figure. A similar caution applies to $t_{\rm ox}$: a relative error in the silica thickness passes unchanged into the titanium thickness.

The reaction releases one silicon atom per SiO₂ group, or $22.05\times0.5=11.0$ nm⁻². Bulk silicon has 49.32 atoms per nm³, so the released atoms correspond to a layer of thickness

$$t_{\rm Si}=\frac{n_{\rm SiO_2}t_{\rm ox}}{n_{\rm Si}}=\frac{11.0}{49.32}\ \text{nm}=0.22\ \text{nm}.$$

The balance in (a) assumes that this silicon joins the substrate. Suppose instead that the film starts free of oxygen and that each silicon atom binds $q$ titanium atoms in a silicide that holds no oxygen. Those titanium atoms must be supplied in addition, which requires the extra thickness

$$\Delta t=\frac{q\,n_{\rm SiO_2}t_{\rm ox}}{n_{\rm Ti}}.$$

For the composition TiSi₂, $q=\tfrac12$ and $\Delta t=0.5\times11.0/56.61$ nm $=0.10$ nm. The total would be about 0.9 nm, with $x=0.5$ now referring to the titanium outside the silicide. A silicide richer in titanium costs more: for Ti₅Si₃, $q=\tfrac53$, $\Delta t=0.32$ nm and the total is about 1.1 nm. Which silicide forms is not decided by this count.

### (c) When does all the oxygen move?

Counting atoms shows how much metal can hold the oxygen at the chosen ratio. It does not show that the oxygen will go there. For that, compare free energies at fixed temperature and pressure.

While silica and silicon are both present as pure phases, removing one oxygen atom from the silica has a fixed free-energy cost: half an SiO₂ group disappears and half a silicon atom is added. The corresponding oxygen chemical potential is $\tfrac12(\mu_{\rm SiO_2}-\mu_{\rm Si})$, and it is taken as the zero of energy. Let $g(x)$ be the free energy, per metal atom, of forming a uniform solution of ratio $x$ from pure metal and oxygen at this reference potential. Then $g(0)=0$. Interface energies are neglected.

A film with $N_{\rm M}$ metal atoms per area that has received $y$ oxygen atoms per area has the ratio $y/N_{\rm M}$. The free-energy change per area is

$$G(y)=N_{\rm M}\,g\!\left(\frac{y}{N_{\rm M}}\right),\qquad 0\le y\le N_{\rm O}.$$

By the chain rule, the factor $N_{\rm M}$ cancels in the derivative:

$$\frac{dG}{dy}=g'\!\left(\frac{y}{N_{\rm M}}\right)\equiv\mu\!\left(\frac{y}{N_{\rm M}}\right).$$

Here $\mu$ is the oxygen chemical potential in the metal relative to that in the silica. Oxygen lowers the free energy by entering the metal as long as $\mu<0$.

Assume that $g$ is convex, so that $\mu$ rises with $x$ and the solution does not separate into two phases. Let $x=N_{\rm O}/N_{\rm M}$ be the ratio after complete transfer. If $\mu(x)\le0$, then $\mu$ is nowhere positive on the way, $G$ does not rise, and its minimum lies at $y=N_{\rm O}$. If $\mu(x)>0$, returning a little oxygen to the silica lowers $G$, so complete transfer is not the equilibrium. The condition is therefore

$$\mu(x)\le0\quad\text{at the final ratio } x.$$

It is stricter than a negative free energy for the whole reaction. A convex curve lies above its tangents, and the tangent at $x$, evaluated at zero, gives

$$0=g(0)\ge g(x)-x\,\mu(x)\quad\Longrightarrow\quad g(x)\le x\,\mu(x).$$

So $\mu(x)\le0$ implies $g(x)\le0$, but $g(x)<0$ leaves the sign of $\mu(x)$ open. Strong binding of the first oxygen atoms can hide the fact that the last ones are being pushed uphill.

**A lattice gas.** Let oxygen occupy one kind of hole, with one hole per metal atom. Energies are in units of $kT$. In a mean-field description, an isolated oxygen atom contributes $e$, and repulsion between oxygen atoms contributes $\tfrac12wx^2$ per metal atom, with $w>0$. Distributing $xN$ atoms over $N$ holes at random adds the mixing term, which follows from Stirling's formula for the number of arrangements:

$$g(x)=ex+\tfrac12wx^2+x\ln x+(1-x)\ln(1-x).$$

Differentiating the last two terms gives $(\ln x+1)-(\ln(1-x)+1)$. The ones cancel, and

$$\mu(x)=e+wx+\ln\frac{x}{1-x},\qquad
\mu'(x)=w+\frac{1}{x(1-x)}>0.$$

Thus $g$ is convex. Moreover, $\mu$ runs from $-\infty$ at $x\to0$ to $+\infty$ at $x\to1$, so it vanishes at a single ratio $x_{\rm eq}$. At half filling the logarithm is zero, and the condition for complete removal becomes $e+w/2\le0$.

For a metal with $n_{\rm M}$ atoms per volume, a film of thickness $t$ would reach the ratio $N_{\rm O}/(n_{\rm M}t)$ after complete transfer. This must not exceed $x_{\rm eq}$, so the smallest sufficient thickness is

$$t_{\min}=\frac{N_{\rm O}}{n_{\rm M}x_{\rm eq}}.$$

A thinner film stops at $x_{\rm eq}$, having taken up $N_{\rm M}x_{\rm eq}$ oxygen atoms per area. The fraction of the oxide left is then $1-N_{\rm M}x_{\rm eq}/N_{\rm O}=1-x_{\rm eq}/x$.

Take two solvents with $e=-20$ and round values of $w$; these parameters do not describe titanium. Both films have $n_{\rm M}=n_{\rm Ti}$ and the thickness 0.779 nm, so that complete transfer would give $x=0.5$.

Solvent A has $w=30$. At half filling,

$$g=-10+3.75-\ln2=-6.94,\qquad \mu=-20+15=-5.$$

The last oxygen atom still gains $5\,kT$, and all the silica disappears. Since $x_{\rm eq}=0.6465$, the model gives 0.602 nm as sufficient, with the film ending at that higher ratio. Both statements use the bulk count of one hole per metal atom. A titanium film of 0.602 nm has about 2.5 close-packed layers and only about 21 interior holes per nm², fewer than the 22.05 oxygen atoms to be stored. With the 0.7 interior holes per atom of the 0.779 nm film, $\mu$ is about $-4$ if the repulsion term stays $wx$, but about $+2$ if it follows the filled fraction of the holes. The thickness found in (a) belongs to the prescribed final ratio and is not the minimum for this solvent.

Solvent B has $w=60$. Now

$$g=-10+7.5-\ln2=-3.19,\qquad \mu=-20+30=+10.$$

The complete reaction would lower the free energy, yet it does not run to the end. Oxygen stops moving at $x_{\rm eq}=0.3441$, and the fraction $1-0.3441/0.5=0.31$ of the silica remains. This corresponds to a mean thickness of 0.16 nm, so thin that the neglected interface energies could matter. Removing all the oxide requires a film of $22.05/(56.61\times0.3441)$ nm $=1.13$ nm. Direct minimization of $G$, without use of the formula for $\mu$, was used to test the minimum thicknesses and the remaining fractions for both solvents.

These numbers belong to random mixing, which is exact when the repulsion is spread equally over all pairs of holes. If a repulsion of the same total strength acts only between near neighbours, values of $w$ as large as 30 or 60 make the random arrangement unstable to ordering, and $x_{\rm eq}$ then depends on the geometry. With repulsion only between neighbours along the $c$ axis, both solvents stop very close to $x=0.5$ and solvent B leaves almost no oxide. With equal repulsion among the eight nearest holes, $x_{\rm eq}$ is roughly 0.61 for A and 0.36 for B. The two solvents illustrate the condition on $\mu$; they do not predict an oxide thickness.

For titanium itself, the answer in (a) assumes that the chemical potential of oxygen at $x=0.5$ is no higher than in silica next to silicon. This has not been calculated here. Nor does a favourable free energy ensure a useful rate: oxygen must also reach the metal and spread through it within the heating time. If an ordered oxide forms instead of a solution, the balance still holds with $x$ as the mean ratio, but the single-phase function $g$ no longer applies.

## Comparison of the two

The scaling estimate gave 0.67 nm and the full balance gives 0.78 nm; the estimate is 14 % low relative to the latter. Dividing the two formulas at $x_0=0$ shows why:

$$\frac{2n_{\rm SiO_2}t_{\rm ox}/(x\,n_{\rm Ti})}{2t_{\rm ox}/(3x)}
=\frac{3n_{\rm SiO_2}}{n_{\rm Ti}}
=\frac{66.15}{56.61}=1.17.$$

The numerator counts all atoms in a volume of silica, the denominator those in an equal volume of titanium. With the densities used here, silica has 17 % more atoms per volume, and this accounts for the whole difference. The dependence on $t_{\rm ox}$ and $x$ is the same in both formulas, so the relative error of the estimate does not change with either quantity.

The estimate also lies within the range of 0.64 to 0.95 nm produced by the 10 % density changes. For a layer this thin, the correction from the atomic densities is thus no larger than the uncertainty considered in (b). The thermodynamic condition is a different matter: for solvent B of the mean-field model it raises the required thickness by 45 % relative to the value in (a), and neither way of counting atoms reveals it. The numerical output below lists the inputs and the main results.

## Computed results

```
Silica density (input): 2.2 g/cm^3
Titanium density (input): 4.5 g/cm^3
Silicon density (input): 2.3 g/cm^3
Silica thickness (input): 0.5 nm
Final O/Ti ratio (input): 0.5
Molar mass SiO2: 60.08 g/mol
Molar mass Ti: 47.87 g/mol
Molar mass Si: 28.09 g/mol
SiO2 formula units per volume: 22.05 nm^-3
Ti atoms per volume: 56.61 nm^-3
Si atoms per volume in silicon: 49.32 nm^-3
Oxygen per area in the silica: 22.05 nm^-2
Ti atoms per area needed: 44.10 nm^-2
Ti thickness needed: 0.779 nm
Ti thickness needed: 7.79 angstrom
Ti thickness from mass balance: 0.779 nm
Ti to silica thickness ratio: 1.558
Oxygen atomic fraction at this ratio: 0.333
Octahedral holes per hcp atom: 1
Thickness of released silicon: 0.224 nm
Ti thickness for final ratio 0.4: 0.974 nm
Ti thickness for final ratio 0.3: 1.298 nm
Ti thickness, initial ratio 0.1, final 0.5: 0.974 nm
Ti thickness if 0.5 is misread as atomic fraction (ratio 1): 0.389 nm
Ti thickness, silica density -10%, Ti density +10%: 0.637 nm
Ti thickness, silica density +10%, Ti density -10%: 0.952 nm
Solvent A: e = -20 kT, w = 30 kT (inputs)
Solvent A: g(0.5) = -6.943 kT per metal atom
Solvent A: mu(0.5) = -5.000 kT per oxygen atom
Solvent A: ratio where mu = 0: 0.6465
Solvent A: oxide left by the 0.779 nm film: 0.0 %
Solvent A: smallest film removing all oxide: 0.602 nm
Solvent B: e = -20 kT, w = 60 kT (inputs)
Solvent B: g(0.5) = -3.193 kT per metal atom
Solvent B: mu(0.5) = 10.000 kT per oxygen atom
Solvent B: ratio where mu = 0: 0.3441
Solvent B: oxide left by the 0.779 nm film: 31.2 %
Solvent B: smallest film removing all oxide: 1.132 nm
```
